**Half-pitch fringes of a first-order grating encoder**

For a grating of pitch $p$ displaced by $x$ along its grating vector, the phase of order $-1$ minus that of order $+1$ changes by $4\pi x/p$, so the recombined intensity has period $p/2$. The program computes the reflected orders of a metal relief grating by a coupled-wave method, physically moving the ridge edges. It asserts the phase law for two profiles, two wavelengths and two incidence angles; the largest deviation is $2.0\times10^{-14}$ rad. It also asserts the visibility formula, the four-step position reading, the height, rotation and leakage errors, and the doubled phase after two diffractions. A separate Lorentz-transformation calculation at normal incidence asserts the beat frequency $2v/p$ for stage speed $v$. For $p=1000$ nm, the output shows a 500 nm fringe period and recovers a 137 nm displacement from four intensities. A zeroth-order leak of 1% in amplitude, relative to one first order, gives a peak position error of 0.796 nm.

## Program and output

```python
"""
Result under test: when a grating of pitch p moves by x along its grating vector,
the phase of order -1 minus the phase of order +1 changes by 4*pi*x/p, so the
intensity of the two recombined orders repeats every p/2 (single diffraction).

Symbols: K = 2*pi/p; k = 2*pi/wavelength; R[m, n] = reflected amplitude of order m
for light incident in order n; time factor exp(-i*omega*t). Lengths are in nm
unless a name says otherwise. The electric field is parallel to the grooves.
The orders are found by a coupled-wave solution of the Helmholtz equation for a
metal relief grating whose edges are physically displaced.
"""
import numpy as np
import mpmath as mp
from scipy.constants import c as light_speed

pitch = 1000.0
wavelength = 633.0
depth = 150.0
metal = -30.0 + 1.5j
K = 2 * np.pi / pitch

# A layer is (thickness, left edge of metal ridge, right edge), top layer first.
binary = [(depth, -250.0, 250.0)]
stepped = [(75.0, 0.0, 300.0), (75.0, 0.0, 600.0)]


def reflection_matrix(layers, shift=0.0, wave=wavelength, eps=metal,
                      angle=0.0, nmax=12):
    """Return the matrix of reflected amplitudes and the vacuum kz of each order."""
    k = 2 * np.pi / wave
    orders = np.arange(-nmax, nmax + 1)
    kx = k * np.sin(angle) + orders * K
    kz = np.sqrt(k**2 - kx**2 + 0j)
    identity = np.eye(len(orders))
    # admittance maps the field to its derivative along the downward normal
    admittance = np.diag(1j * np.sqrt(k**2 * eps - kx**2 + 0j))
    difference = orders[:, None] - orders[None, :]
    safe = np.where(difference == 0, 1, difference)
    for thickness, left, right in reversed(layers):
        a, b = left + shift, right + shift
        integral = (np.exp(-1j * safe * K * b) - np.exp(-1j * safe * K * a)) \
            / (-1j * safe * K)
        integral = np.where(difference == 0, b - a, integral)
        permittivity = identity + (eps - 1) * integral / pitch
        values, W = np.linalg.eig(k**2 * permittivity - np.diag(kx**2))
        q = np.sqrt(values + 0j)
        q = np.where(q.imag < 0, -q, q)
        X = np.diag(np.exp(1j * q * thickness))
        derivative = W @ np.diag(1j * q)
        B = np.linalg.solve(derivative + admittance @ W,
                            (derivative - admittance @ W) @ X)
        admittance = derivative @ (identity - X @ B) \
            @ np.linalg.inv(W @ (identity + X @ B))
    R = np.linalg.solve(np.diag(1j * kz) + admittance,
                        np.diag(1j * kz) - admittance)
    return R, kz


def first_orders(layers, **options):
    """Amplitudes of orders +1, -1 and 0 for light incident in order 0."""
    R, _ = reflection_matrix(layers, **options)
    n = R.shape[0] // 2
    return R[n + 1, n], R[n - 1, n], R[n, n]


# ---- solver checks: flat metal, energy conservation, basis size
flat = first_orders([(depth, 0.0, pitch)])[2]
index = np.sqrt(metal)
assert abs(flat - (1 - index) / (1 + index)) < 1e-9
R, kz = reflection_matrix(stepped, eps=-30.0 + 0j, angle=0.05)
n = len(kz) // 2
open_orders = np.abs(kz.imag) < 1e-14
energy = np.sum(np.abs(R[open_orders, n])**2 * kz[open_orders].real) / kz[n].real
assert abs(energy - 1) < 1e-8
small = np.array(first_orders(binary))
large = np.array(first_orders(binary, nmax=24))
basis_change = np.max(np.abs(small - large))
assert basis_change < 1e-2      # truncation of the Fourier series

# ---- phase law for two profiles, two wavelengths and two angles
positions = np.linspace(0, pitch, 17)
worst_phase = 0.0
for profile in (binary, stepped):
    for wave in (633.0, 780.0):
        for angle in (0.0, np.radians(5.0)):
            product = []
            for x in positions:
                plus, minus, _ = first_orders(profile, shift=x, wave=wave,
                                              angle=angle)
                product.append(minus * np.conj(plus))
            phase = np.unwrap(np.angle(np.array(product) / product[0]))
            error = np.max(np.abs(phase - 4 * np.pi * positions / pitch))
            worst_phase = max(worst_phase, error)
assert worst_phase < 1e-7

# ---- intensity over one pitch: only a constant and the second harmonic
visibility = {}
for name, profile in (("binary", binary), ("stepped", stepped)):
    signal = []
    for x in positions[:-1]:
        plus, minus, _ = first_orders(profile, shift=x)
        signal.append(abs(plus + minus)**2)
    harmonics = np.abs(np.fft.rfft(signal)) / len(signal)
    others = np.delete(harmonics, [0, 2])
    assert np.max(others) < 1e-8 * harmonics[0]
    visibility[name] = 2 * harmonics[2] / harmonics[0]
    plus, minus, _ = first_orders(profile)
    formula = 2 * abs(plus * minus) / (abs(plus)**2 + abs(minus)**2)
    assert abs(visibility[name] - formula) < 1e-8
    assert visibility[name] > 0.05

# ---- four-step reading of one displacement
steps = np.arange(4) * np.pi / 2


def four_intensities(plus, minus, leak=0.0):
    return np.abs(plus + minus * np.exp(1j * steps) + leak)**2


def demodulate(intensities):
    return np.sum(intensities * np.exp(-1j * steps))


displacement = 137.0
plus0, minus0, zero0 = first_orders(binary)
plus1, minus1, _ = first_orders(binary, shift=displacement)
readings = four_intensities(plus1, minus1)
reference = demodulate(four_intensities(plus0, minus0))
read_phase = np.angle(demodulate(readings) / reference) % (2 * np.pi)
recovered = read_phase * pitch / (4 * np.pi)
assert abs(recovered - displacement) < 1e-6
bright = (abs(plus0) + abs(minus0))**2

# ---- height change: no effect at normal incidence, crosstalk for tilted light
drop, tilt = 1000.0, 1e-4
sunk = [(drop, 0.0, 0.0)] + binary


def height_reading(angle):
    p0, m0, _ = first_orders(binary, angle=angle)
    p1, m1, _ = first_orders(sunk, angle=angle)
    return np.angle(m1 * np.conj(p1) / (m0 * np.conj(p0))) / (2 * K)


cos_first = np.sqrt(1 - (wavelength / pitch)**2)
height_error = height_reading(tilt)
assert abs(height_reading(0.0)) < 1e-7
assert abs(height_error - drop * tilt / cos_first) < 1e-5

# ---- grating vector rotated in its plane, by quadrature on a thin phase sheet
rotation, sideways = 1e-5, 1e6


def sheet_phase(dx, dy):
    period = pitch / np.cos(rotation)
    points = np.arange(256) * period / 256
    s = (points - dx) * np.cos(rotation) - dy * np.sin(rotation)
    sheet = np.exp(1j * (1.2 * np.cos(K * s) + 0.5 * np.sin(2 * K * s)))
    plus, minus = [np.mean(sheet * np.exp(-2j * np.pi * m * points / period))
                   for m in (1, -1)]
    return minus * np.conj(plus)


rotation_error = np.angle(sheet_phase(0, sideways) / sheet_phase(0, 0)) / (2 * K)
assert abs(rotation_error - sideways * np.sin(rotation)) < 1e-6
both = np.angle(sheet_phase(40.0, sideways) / sheet_phase(0, 0)) / (2 * K)
assert abs(both - 40.0 * np.cos(rotation) - sideways * np.sin(rotation)) < 1e-6

# ---- leakage of the zeroth order into the detector
leak_ratio = 0.01
leak = leak_ratio * abs(plus0) * zero0 / abs(zero0)
leak_errors = []
for x in np.arange(64) * pitch / 64:
    plus, minus, _ = first_orders(binary, shift=x)
    clean = demodulate(four_intensities(plus, minus))
    dirty = demodulate(four_intensities(plus, minus, leak))
    leak_errors.append(np.angle(dirty / clean) / (2 * K))
leak_errors = np.array(leak_errors)
leak_peak = np.max(np.abs(leak_errors))
leak_bound = np.arcsin(leak_ratio) * pitch / (4 * np.pi)
assert abs(leak_peak / leak_bound - 1) < 5e-3      # finite sampling of the peak
leak_spectrum = np.abs(np.fft.rfft(leak_errors))
assert np.argmax(leak_spectrum) == 1               # one cycle per full pitch

# ---- double pass: retroreflection, then a second diffraction
double = []
for x in positions:
    R, _ = reflection_matrix(stepped, shift=x)
    n = R.shape[0] // 2
    path_plus = R[n, n - 1] * R[n + 1, n]
    path_minus = R[n, n + 1] * R[n - 1, n]
    double.append(path_minus * np.conj(path_plus))
double = np.array(double) / double[0]
assert np.max(np.abs(double / np.abs(double)
                     - np.exp(8j * np.pi * positions / pitch))) < 1e-7

# ---- beat frequency from Lorentz transformations to and from the grating frame
mp.mp.dps = 40
speed = mp.mpf(1)                                   # m/s
c = mp.mpf(light_speed)
omega = 2 * mp.pi * c / (mp.mpf(wavelength) * mp.mpf(10)**-9)
gamma = 1 / mp.sqrt(1 - (speed / c)**2)
lab_pitch = mp.mpf(pitch) * mp.mpf(10)**-9
rest_pitch = gamma * lab_pitch


def lab_frequency(order):
    omega_rest = gamma * omega
    kx_rest = -gamma * speed * omega / c**2 + 2 * mp.pi * order / rest_pitch
    return gamma * (omega_rest + speed * kx_rest) / (2 * mp.pi)


beat = lab_frequency(1) - lab_frequency(-1)
assert abs(beat / (2 * speed / lab_pitch) - 1) < mp.mpf(10)**-20

# ---- sizes of two further neglected effects
stroke_mm, expansion, warming = 100.0, 5e-8, 0.01
thermal_error = stroke_mm * 1e6 * expansion * warming
light_path_mm = 100.0
flight_error = float(speed) * light_path_mm * 1e-3 / light_speed * 1e9

print(f"grating pitch: {pitch:.0f} nm")
print(f"wavelength: {wavelength:.0f} nm")
print(f"groove depth: {depth:.0f} nm; ridge width: {binary[0][2]-binary[0][1]:.0f} nm")
print(f"model metal permittivity: {metal.real:.1f} + {metal.imag:.1f}i")
print(f"first-order angle: {np.degrees(np.arcsin(wavelength/pitch)):.2f} deg")
print(f"cosine of first-order angle: {cos_first:.4f}")
print(f"power in order 0: {100*abs(zero0)**2:.2f} %")
print(f"power in order +1: {100*abs(plus0)**2*cos_first:.2f} %")
print(f"power in order -1: {100*abs(minus0)**2*cos_first:.2f} %")
print(f"largest amplitude change with doubled basis: {basis_change:.1e}")
print(f"largest deviation from phase law, 8 cases: {worst_phase:.1e} rad")
print(f"fringe visibility, binary profile: {visibility['binary']:.4f}")
print(f"fringe visibility, stepped profile: {visibility['stepped']:.4f}")
print(f"fringe period in displacement: {pitch/2:.0f} nm")
print(f"phase per nm of displacement: {np.degrees(2*K):.3f} deg")
print("one fringe, intensity relative to maximum:")
for x in np.linspace(0, pitch / 2, 5):
    plus, minus, _ = first_orders(binary, shift=x)
    print(f"  x = {x:5.1f} nm: {abs(plus + minus)**2 / bright:.4f}")
print(f"example displacement: {displacement:.1f} nm")
print(f"  phase change of order +1: {np.degrees(np.angle(plus1/plus0)):.2f} deg")
print(f"  phase change of order -1: {np.degrees(np.angle(minus1/minus0)):.2f} deg")
print(f"  phase difference: {read_phase:.4f} rad = {np.degrees(read_phase):.2f} deg")
print(f"  fringes passed: {read_phase/(2*np.pi):.4f}")
for step, reading in zip(steps, readings):
    print(f"  intensity at step {np.degrees(step):3.0f} deg: {reading/bright:.4f} of maximum")
print(f"  displacement recovered: {recovered:.3f} nm")
print(f"stage speed: {float(speed):.1f} m/s; beat: {float(beat)/1e6:.3f} MHz")
print(f"height drop: {drop:.0f} nm; light tilt: {tilt*1e3:.2f} mrad")
print(f"  apparent displacement: {height_error:.4f} nm")
print(f"sideways travel: {sideways/1e6:.1f} mm; rotation: {rotation*1e6:.0f} urad")
print(f"  apparent displacement: {rotation_error:.3f} nm")
print(f"zeroth-order leak, relative amplitude: {leak_ratio:.3f}")
print(f"  peak position error: {leak_peak:.3f} nm; bound: {leak_bound:.3f} nm")
print(f"stroke: {stroke_mm:.0f} mm; expansion: {expansion:.0e} /K; warming: {warming:.2f} K")
print(f"  position error from pitch change: {thermal_error:.3f} nm")
print(f"light path to detector: {light_path_mm:.0f} mm")
print(f"  stage travel during light flight: {flight_error:.3f} nm")
print(f"double-pass fringe period: {pitch/4:.0f} nm")
print("done: every assertion held")
```

Printed output:

```
grating pitch: 1000 nm
wavelength: 633 nm
groove depth: 150 nm; ridge width: 500 nm
model metal permittivity: -30.0 + 1.5i
first-order angle: 39.27 deg
cosine of first-order angle: 0.7742
power in order 0: 18.31 %
power in order +1: 39.88 %
power in order -1: 39.88 %
largest amplitude change with doubled basis: 2.1e-03
largest deviation from phase law, 8 cases: 2.0e-14 rad
fringe visibility, binary profile: 1.0000
fringe visibility, stepped profile: 0.9657
fringe period in displacement: 500 nm
phase per nm of displacement: 0.720 deg
one fringe, intensity relative to maximum:
  x =   0.0 nm: 1.0000
  x = 125.0 nm: 0.5000
  x = 250.0 nm: 0.0000
  x = 375.0 nm: 0.5000
  x = 500.0 nm: 1.0000
example displacement: 137.0 nm
  phase change of order +1: -49.32 deg
  phase change of order -1: 49.32 deg
  phase difference: 1.7216 rad = 98.64 deg
  fringes passed: 0.2740
  intensity at step   0 deg: 0.4249 of maximum
  intensity at step  90 deg: 0.0057 of maximum
  intensity at step 180 deg: 0.5751 of maximum
  intensity at step 270 deg: 0.9943 of maximum
  displacement recovered: 137.000 nm
stage speed: 1.0 m/s; beat: 2.000 MHz
height drop: 1000 nm; light tilt: 0.10 mrad
  apparent displacement: 0.1292 nm
sideways travel: 1.0 mm; rotation: 10 urad
  apparent displacement: 10.000 nm
zeroth-order leak, relative amplitude: 0.010
  peak position error: 0.796 nm; bound: 0.796 nm
stroke: 100 mm; expansion: 5e-08 /K; warming: 0.01 K
  position error from pitch change: 0.050 nm
light path to detector: 100 mm
  stage travel during light flight: 0.334 nm
double-pass fringe period: 250 nm
done: every assertion held
```
